**Eigenvector phases, Berry curvature and closed overlap products**

The program shows that difference quotients of eigenvectors with arbitrary phases diverge as the step h shrinks, while projector differences and closed overlap products converge. It uses the lower band of H = sin kx σx + sin ky σy + (cos kx + cos ky − 1)σz, with connection A_j = i⟨u|∂_j u⟩ and curvature Ω = ∂_x A_y − ∂_y A_x. It asserts that the formula Ω = (1−p)/[2(1+2p)^{3/2}], with p = (1−cos kx)(1−cos ky), agrees with a sum over states, and that two smooth gauges give the two different connections predicted for them. With random phases, the naive connection and curvature are asserted to grow as √2/h and 1/(√2h²), whereas the errors of the projector and plaquette results fall by a factor of four when h is halved. For a circular loop, the overlap product and the closing mismatch after phase alignment are compared with the area integral of Ω, and a 12 × 12 grid is compared with quadrature for the Chern number, which is 1. The output also reports the untouched solver, without asserting its behaviour: the real part of its quotient settles at the three steps printed for the chosen point, yet its vectors change sign at many places along a line through the zone. Such sign flips also occur at the chosen point for some other steps, and there the quotient is of order 1/h. At h = 10⁻⁷ roundoff spoils the plaquette result far more than the projector result.

## Check in Python

```python
"""
Result under test: difference quotients of eigenvectors with arbitrary phases
diverge as the step h shrinks, while projector differences and closed overlap
products converge to the Berry curvature and to the Berry phase.

Model: H(k) = sin kx sx + sin ky sy + (cos kx + cos ky - 1) sz, lower band.
Conventions: A_j = i<u|d_j u>, Omega = d_x A_y - d_y A_x,
loop phase = -arg(product of overlaps), counterclockwise.
Formula tested: Omega = (1-p)/(2(1+2p)^(3/2)), p = (1-cos kx)(1-cos ky).
k, energy, A and Omega are dimensionless (lattice constant 1).
"""
import numpy as np

rng = np.random.default_rng(12345)
KX, KY = 1.0, 0.7
SX = np.array([[0, 1], [1, 0]], complex)
SY = np.array([[0, -1j], [1j, 0]])
SZ = np.array([[1, 0], [0, -1]], complex)


def hamiltonian(kx, ky):
    kx, ky = np.broadcast_arrays(np.asarray(kx, float), np.asarray(ky, float))
    kx, ky = kx[..., None, None], ky[..., None, None]
    return (np.sin(kx) * SX + np.sin(ky) * SY
            + (np.cos(kx) + np.cos(ky) - 1) * SZ)


def solver_state(kx, ky):
    """Lower eigenvector exactly as the library returns it."""
    return np.linalg.eigh(hamiltonian(kx, ky))[1][..., :, 0]


def scrambled_state(kx, ky):
    """Lower eigenvector with an independent random phase at every point."""
    v = solver_state(kx, ky)
    return v * np.exp(2j * np.pi * rng.random(v.shape[:-1]))[..., None]


def overlap(a, b):
    return np.sum(a.conj() * b, axis=-1)


def rms(x):
    return np.sqrt(np.mean(np.abs(x) ** 2))


def curvature_formula(kx, ky):
    p = (1 - np.cos(kx)) * (1 - np.cos(ky))
    return (1 - p) / (2 * (1 + 2 * p) ** 1.5)


def loop_phase(kx, ky):
    v = scrambled_state(kx, ky)
    return -np.angle(np.prod(overlap(v, np.roll(v, -1, axis=0))))


def plaquette_curvature(h):
    x = KX + h / 2 * np.array([-1, 1, 1, -1])
    y = KY + h / 2 * np.array([-1, -1, 1, 1])
    return loop_phase(x, y) / h**2


def projector(kx, ky):
    v = scrambled_state(kx, ky)
    return np.outer(v, v.conj())


def projector_derivatives(h):
    dx = (projector(KX + h, KY) - projector(KX - h, KY)) / (2 * h)
    dy = (projector(KX, KY + h) - projector(KX, KY - h)) / (2 * h)
    return dx, dy


def projector_curvature(h):
    dx, dy = projector_derivatives(h)
    return (1j * np.trace(projector(KX, KY) @ (dx @ dy - dy @ dx))).real


# Reference curvature: closed formula against the sum over states.
omega = curvature_formula(KX, KY)
energies, vectors = np.linalg.eigh(hamiltonian(KX, KY))
low, high = vectors[:, 0], vectors[:, 1]
dHx = np.cos(KX) * SX - np.sin(KX) * SZ
dHy = np.cos(KY) * SY - np.sin(KY) * SZ
omega_states = -2 * np.imag((low.conj() @ dHx @ high) * (high.conj() @ dHy @ low)
                            ) / (energies[0] - energies[1]) ** 2
assert abs(omega - omega_states) < 1e-12
p0 = (1 - np.cos(KX)) * (1 - np.cos(KY))
assert abs(energies[1] ** 2 - (1 + 2 * p0)) < 1e-12
print(f"point kx, ky = {KX}, {KY} (dimensionless)")
print(f"band energies = {energies[0]:.6f}, {energies[1]:.6f} (dimensionless)")
print(f"p = {p0:.6f}; Omega formula = {omega:.8f}, "
      f"sum over states = {omega_states:.8f}")

# Two smooth gauges: both quotients converge, to different connections.
def connection_in_gauge(component, h=1e-4):
    v = solver_state(KX + h * np.array([-1, 0, 1]), KY)
    v = v * np.exp(-1j * np.angle(v[:, component]))[:, None]
    return (1j * overlap(v[1], v[2] - v[0]) / (2 * h)).real


d = np.array([np.sin(KX), np.sin(KY), np.cos(KX) + np.cos(KY) - 1])
nz = d[2] / np.linalg.norm(d)
dphi = -d[1] * np.cos(KX) / (d[0] ** 2 + d[1] ** 2)
A_first, A_second = connection_in_gauge(0), connection_in_gauge(1)
assert abs(A_first + (1 + nz) / 2 * dphi) < 1e-6
assert abs(A_second - (1 - nz) / 2 * dphi) < 1e-6
print(f"A_x, first component real = {A_first:.6f}; "
      f"second component real = {A_second:.6f}")
print(f"d(azimuth)/dkx = {dphi:.6f}; A_second - A_first = {A_second-A_first:.6f}")

# The untouched library solver: behaviour at the point and along a line.
for h in (1e-2, 1e-3, 1e-4):
    v0, v1 = solver_state(np.array([KX, KX + h]), KY)
    a = 1j * overlap(v0, v1 - v0) / h
    print(f"untouched solver, h={h:.0e}: Re A_x quotient = {a.real:.6f}")
for n in (200, 2000):
    kline = np.linspace(0, 2 * np.pi, n + 1)
    change = np.linalg.norm(np.diff(solver_state(kline, KY), axis=0), axis=1)
    jumps = np.flatnonzero(change > 0.5)
    where = ", ".join(f"{kline[j]:.3f}" for j in jumps[:4]) or "none"
    print(f"untouched solver, line ky={KY}, {n} steps: jumps = {len(jumps)}, "
          f"first at kx = {where}")
    print(f"   largest |dv| = {change.max():.4f}, "
          f"largest |dv|/h = {change.max() * n / (2*np.pi):.3f}")

# Random phases: size of the naive connection and of the naive curvature.
draws = 20000
xs, ys = np.full(draws, KX), np.full(draws, KY)
for h in (1e-1, 1e-2, 1e-3):
    v0, v1 = scrambled_state(xs, ys), scrambled_state(xs + h, ys)
    size_A = rms(1j * overlap(v0, v1 - v0) / h)
    dvx = (scrambled_state(xs + h, ys) - scrambled_state(xs - h, ys)) / (2 * h)
    dvy = (scrambled_state(xs, ys + h) - scrambled_state(xs, ys - h)) / (2 * h)
    size_curv = rms(-2 * np.imag(overlap(dvx, dvy)))
    # four per cent covers the sampling error of 20000 draws
    assert abs(size_A * h / np.sqrt(2) - 1) < 0.04
    assert abs(size_curv * h**2 * np.sqrt(2) - 1) < 0.04
    print(f"random phases, h={h:.0e}: rms naive A_x = {size_A:.4g}, "
          f"rms naive Omega = {size_curv:.4g}")

# Phase-free estimates from equally scrambled eigenvectors.
for h in (1e-1, 1e-2, 1e-3):
    op, ow = projector_curvature(h), plaquette_curvature(h)
    print(f"h={h:.0e}: Omega projector = {op:.8f} (error {op-omega:.2e}), "
          f"plaquette = {ow:.8f} (error {ow-omega:.2e})")
    assert abs(op - omega) < 2 * h**2 and abs(ow - omega) < 2 * h**2
for name, method in (("projector", projector_curvature),
                     ("plaquette", plaquette_curvature)):
    ratio = (method(0.02) - omega) / (method(0.01) - omega)
    assert abs(ratio - 4) < 0.1
    print(f"{name}: error ratio on halving h = {ratio:.4f}")
state = scrambled_state(KX, KY)
diagonal = abs(state.conj() @ projector_derivatives(1e-3)[0] @ state)
assert diagonal < 1e-5
print(f"|<v|dP/dkx|v>| at h=1e-3 = {diagonal:.1e}")

# Roundoff at a very small step.
tiny = 1e-7
round_proj = rms(np.array([projector_curvature(tiny) - omega for _ in range(200)]))
round_plaq = rms(np.array([plaquette_curvature(tiny) - omega for _ in range(200)]))
assert round_plaq > abs(plaquette_curvature(1e-3) - omega)
assert round_plaq > 100 * round_proj
print(f"h={tiny:.0e}: rms roundoff error, projector = {round_proj:.1e}, "
      f"plaquette = {round_plaq:.1e}")

# Finite loop: overlap product against the area integral of the curvature.
radius = 0.4
nodes, weights = np.polynomial.legendre.leggauss(20)
r = radius * (nodes + 1) / 2
angles = 2 * np.pi * np.arange(64) / 64
R, T = np.meshgrid(r, angles, indexing="ij")
ring_means = curvature_formula(KX + R * np.cos(T), KY + R * np.sin(T)).mean(axis=1)
flux = 2 * np.pi * np.sum(weights * radius / 2 * r * ring_means)
print(f"circle radius {radius}: area integral of Omega = {flux:.8f} rad")
loop_errors = {}
for n in (20, 40, 80):
    t = 2 * np.pi * np.arange(n) / n
    cx, cy = KX + radius * np.cos(t), KY + radius * np.sin(t)
    phase = loop_phase(cx, cy)
    loop_errors[n] = phase - flux
    phases = np.exp(2j * np.pi * rng.random((10000, n)))
    v = solver_state(cx, cy)[None] * phases[..., None]
    naive_sum = -np.imag(overlap(v, np.roll(v, -1, axis=1))).sum(axis=1)
    assert abs(rms(naive_sum) / np.sqrt(n / 2) - 1) < 0.05
    print(f"N={n}: product phase = {phase:.8f} rad (error {loop_errors[n]:.2e}), "
          f"rms naive sum = {rms(naive_sum):.3f}")
loop_ratio = loop_errors[40] / loop_errors[80]
assert abs(loop_ratio - 4) < 0.2
print(f"loop error ratio, N=40 to N=80 = {loop_ratio:.4f}")

# Parallel transport: align each vector with its predecessor, then close.
t = 2 * np.pi * np.arange(80) / 80
v = scrambled_state(KX + radius * np.cos(t), KY + radius * np.sin(t))
start = v[0].copy()
current = start
for following in list(v[1:]) + [v[0]]:
    current = following * np.exp(-1j * np.angle(overlap(current, following)))
closing = np.angle(overlap(start, current))
assert abs(closing - flux) < 1e-3
print(f"closing mismatch after phase alignment, N=80 = {closing:.8f} rad")

# Whole zone: coarse plaquettes against quadrature of the curvature formula.
n = 12
k = 2 * np.pi * np.arange(n) / n
v = scrambled_state(k[:, None], k[None, :])
vx, vy = np.roll(v, -1, axis=0), np.roll(v, -1, axis=1)
vxy = np.roll(vx, -1, axis=1)
cell_phase = -np.angle(overlap(v, vx) * overlap(vx, vxy)
                       * overlap(vxy, vy) * overlap(vy, v))
chern_grid = cell_phase.sum() / (2 * np.pi)
q = 2 * np.pi * np.arange(200) / 200
chern_integral = curvature_formula(q[:, None], q[None, :]).mean() * 2 * np.pi
assert abs(chern_grid - chern_integral) < 1e-8
print(f"Chern number: {n}x{n} plaquettes = {chern_grid:.8f}, "
      f"quadrature = {chern_integral:.8f}")
print(f"largest plaquette phase on that grid = {np.abs(cell_phase).max():.4f} rad")
print("all good")
```

Printed output:

```
point kx, ky = 1.0, 0.7 (dimensionless)
band energies = -1.102816, 1.102816 (dimensionless)
p = 0.108102; Omega formula = 0.33248827, sum over states = 0.33248827
A_x, first component real = 0.197839; second component real = -0.112085
d(azimuth)/dkx = -0.309924; A_second - A_first = -0.309924
untouched solver, h=1e-02: Re A_x quotient = 0.194889
untouched solver, h=1e-03: Re A_x quotient = 0.197543
untouched solver, h=1e-04: Re A_x quotient = 0.197810
untouched solver, line ky=0.7, 200 steps: jumps = 25, first at kx = 0.346, 0.377, 0.534, 0.565
   largest |dv| = 2.0000, largest |dv|/h = 63.661
untouched solver, line ky=0.7, 2000 steps: jumps = 233, first at kx = 0.016, 0.019, 0.025, 0.028
   largest |dv| = 2.0000, largest |dv|/h = 636.620
random phases, h=1e-01: rms naive A_x = 14.09, rms naive Omega = 70.48
random phases, h=1e-02: rms naive A_x = 141.6, rms naive Omega = 7106
random phases, h=1e-03: rms naive A_x = 1412, rms naive Omega = 6.983e+05
h=1e-01: Omega projector = 0.33134706 (error -1.14e-03), plaquette = 0.33265767 (error 1.69e-04)
h=1e-02: Omega projector = 0.33247686 (error -1.14e-05), plaquette = 0.33248996 (error 1.69e-06)
h=1e-03: Omega projector = 0.33248815 (error -1.14e-07), plaquette = 0.33248828 (error 1.67e-08)
projector: error ratio on halving h = 4.0001
plaquette: error ratio on halving h = 4.0002
|<v|dP/dkx|v>| at h=1e-3 = 3.6e-08
h=1e-07: rms roundoff error, projector = 8.0e-10, plaquette = 8.3e-03
circle radius 0.4: area integral of Omega = 0.16791711 rad
N=20: product phase = 0.16524381 rad (error -2.67e-03), rms naive sum = 3.201
N=40: product phase = 0.16724671 rad (error -6.70e-04), rms naive sum = 4.459
N=80: product phase = 0.16774938 rad (error -1.68e-04), rms naive sum = 6.372
loop error ratio, N=40 to N=80 = 3.9969
closing mismatch after phase alignment, N=80 = 0.16774938 rad
Chern number: 12x12 plaquettes = 1.00000000, quadrature = 1.00000000
largest plaquette phase on that grid = 0.1420 rad
all good
```
